# Tunnelling into Superconductors: Smeared Density of States and the SIS Current Jump

Two metal films are separated by an insulating layer so thin that electrons occasionally tunnel through it. When both films are normal, the current is proportional to the voltage. When one is superconducting and the thermal energy is small compared with its gap, the current at small voltage nearly disappears and the conductance develops a peak near the gap voltage. When both are superconducting and very cold, the quasiparticle current stays at zero until the voltage reaches a threshold, where it jumps to a finite value. How do these curves follow from the superconducting energy spectrum, and how large is the jump?

Let \(R_n\) be the junction resistance with both films normal, \(\Delta\) the energy gap, \(e>0\), \(V>0\), and \(f(E)=1/(e^{E/kT}+1)\). The voltage raises the electron energies of lead 1 by \(eV\) relative to lead 2, so electrons flow from 1 to 2, and \(I\) is the magnitude of the current. NIS denotes a normal metal (lead 1), an insulator and a superconductor (lead 2); SIS has two superconductors. The barrier is opaque enough for lowest-order perturbation theory, each lead is in its own equilibrium, and the tunnelling matrix element \(t\) and the normal densities of states are constant over the energies that matter. \(I\) is the quasiparticle current; the Josephson current of pairs is not included.

## First derivation: electrons crossing at constant energy

In the semiconductor model a superconductor is treated as a set of one-electron levels with a gap, filled according to \(f\). A normal level at energy \(\xi\) from the Fermi level is moved to \(E=\sqrt{\xi^2+\Delta^2}\) if \(\xi>0\), and to \(-\sqrt{\xi^2+\Delta^2}\) if \(\xi<0\). No level is lost, so the density of states relative to the normal one is \(d\xi/dE\). For \(E>\Delta\), \(\xi=\sqrt{E^2-\Delta^2}\), and the lower branch is its mirror image:

\[
N_s(E)=\frac{|E|}{\sqrt{E^2-\Delta^2}}\quad(|E|>\Delta),\qquad N_s(E)=0\quad(|E|<\Delta).
\]

Measure \(E\) from the Fermi level of lead 2. The same energy lies \(E-eV\) above the Fermi level of lead 1. An electron crosses from a filled level to an empty one at equal \(E\). The forward rate contains \(f(E-eV)[1-f(E)]\) and the backward rate \(f(E)[1-f(E-eV)]\); in their difference the products cancel, leaving \(f(E-eV)-f(E)\). With normal densities \(n_1,n_2\) per spin, the golden rule gives

\[
I=\frac{4\pi e|t|^2n_1n_2}{\hbar}\int N_1(E-eV)N_2(E)\,[f(E-eV)-f(E)]\,dE ,
\]

where \(4\pi\) is the golden-rule \(2\pi\) times two spins. For normal leads \(N_1=N_2=1\), and the integral equals \(eV\), the shift between two identical steps. The current must then be \(V/R_n\), so the prefactor is \(1/(eR_n)\):

\[
eR_nI=\int N_1(E-eV)N_2(E)\,[f(E-eV)-f(E)]\,dE. \tag{1}
\]

### One superconductor

Set \(N_1=1\) and \(N_2=N_s\). The voltage enters only through \(f(E-eV)\), whose derivative with respect to \(V\) is \(-e f'(E-eV)\). Hence

\[
\frac{dI}{dV}=\frac1{R_n}\int N_s(E)\,[-f'(E-eV)]\,dE. \tag{2}
\]

The kernel is \(-f'(x)=1/[4kT\cosh^2(x/2kT)]\), a bell of unit area. It falls to half its maximum where \(\cosh(x/2kT)=\sqrt2\), so its full width at half maximum is \(4kT\,\mathrm{arccosh}\sqrt2\approx3.53\,kT\). The conductance is the density of states seen through a window of this width.

As \(T\to0\) the window closes and \(R_n\,dI/dV\to N_s(eV)\), except at the edge \(eV=\Delta\), where \(N_s\) diverges. The current itself stays finite: for \(eV>\Delta\),

\[
eR_nI=\int_\Delta^{eV}\frac{E\,dE}{\sqrt{E^2-\Delta^2}}=\sqrt{(eV)^2-\Delta^2}.
\]

If the window is narrow and lies away from the edge, \(N_s\) may be expanded about \(eV\). The linear term vanishes because the kernel is even. Its second moment follows by parts:

\[
2\int_0^\infty x^2[-f'(x)]\,dx=4\int_0^\infty x f(x)\,dx=4(kT)^2\,\frac{\pi^2}{12}=\frac{\pi^2}{3}(kT)^2 .
\]

Half of this multiplies \(N_s''\), so

\[
R_n\frac{dI}{dV}\approx N_s(eV)+\frac{\pi^2}{6}(kT)^2N_s''(eV),\qquad N_s''(E)=\frac{3\Delta^2E}{(E^2-\Delta^2)^{5/2}}. \tag{3}
\]

Above the gap \(N_s''>0\), so smearing raises the conductance as long as \(kT\ll eV-\Delta\). When \(kT\) is comparable to \(eV-\Delta\), part of the window lies over the gap, (3) fails, and the conductance can fall below \(N_s(eV)\), as it does at 1.1 meV in the table below.

At zero bias and \(kT\ll\Delta\) only the tails of the window reach the allowed levels. There \(-f'(E)\approx e^{-E/kT}/kT\) for \(E>0\), and the two branches contribute equally. With \(E=\Delta+x\),

\[
N_s=\frac{\Delta+x}{\sqrt{x(2\Delta+x)}}\approx\sqrt{\frac{\Delta}{2x}}\left(1+\frac{x}{\Delta}-\frac{x}{4\Delta}\right)=\sqrt{\frac{\Delta}{2x}}\left(1+\frac{3x}{4\Delta}\right).
\]

Since \(\int_0^\infty x^{-1/2}e^{-x/kT}dx=\sqrt{\pi kT}\), and the mean of \(x\) with this weight is \(kT/2\),

\[
R_nG(0)\approx\frac{2e^{-\Delta/kT}}{kT}\sqrt{\frac{\Delta}{2}}\sqrt{\pi kT}\left(1+\frac{3kT}{8\Delta}\right)
=\sqrt{\frac{2\pi\Delta}{kT}}\;e^{-\Delta/kT}\left(1+\frac{3kT}{8\Delta}\right), \tag{4}
\]

where \(G(0)\) is \(dI/dV\) at \(V=0\). The exponential counts thermally excited carriers; the square root comes from the crowding of levels at the edge.

### Two superconductors at zero temperature

For equal gaps and \(T=0\), the bracket in (1) is one for \(0<E<eV\) and zero elsewhere. Lead 2 requires \(E>\Delta\); lead 1 requires \(eV-E>\Delta\). Both can hold only if \(eV>2\Delta\), so below this threshold \(I=0\). Above it, since \(N_s\) is even,

\[
eR_nI=\int_\Delta^{eV-\Delta}\frac{E\,(eV-E)\,dE}{\sqrt{E^2-\Delta^2}\sqrt{(eV-E)^2-\Delta^2}}. \tag{5}
\]

At threshold the range shrinks to nothing while the integrand diverges at both ends. To find the limit, define \(v=eV/2\), \(a=v-\Delta\), \(b=v+\Delta\), and put \(E=v+a\sin\theta\) with \(-\pi/2<\theta<\pi/2\). Then

\[
E^2-\Delta^2=(a+a\sin\theta)(b+a\sin\theta),\qquad (eV-E)^2-\Delta^2=(a-a\sin\theta)(b-a\sin\theta).
\]

Their product is \(a^2\cos^2\theta\,(b^2-a^2\sin^2\theta)\). The factor \(a\cos\theta\) from its root cancels the one in \(dE=a\cos\theta\,d\theta\), and the numerator is \(v^2-a^2\sin^2\theta\):

\[
eR_nI=\int_{-\pi/2}^{\pi/2}\frac{v^2-a^2\sin^2\theta}{\sqrt{b^2-a^2\sin^2\theta}}\,d\theta. \tag{6}
\]

The singularities are gone. At threshold \(a\to0\), \(v\to\Delta\), \(b\to2\Delta\), and the integrand becomes the constant \(\Delta^2/2\Delta=\Delta/2\). Multiplying by the range \(\pi\),

\[
I(eV\to2\Delta^+)=\frac{\pi\Delta}{2eR_n}. \tag{7}
\]

The ohmic current at this voltage is \(2\Delta/(eR_n)\), so the jump reaches the fraction \(\pi/4\approx0.785\) of it.

The slope just above the jump also follows from (6). To first order in \(a\) the terms \(a^2\sin^2\theta\) drop out, and

\[
eR_nI\approx\frac{\pi(\Delta+a)^2}{2\Delta+a}\approx\frac{\pi\Delta}{2}\left(1+\frac{2a}{\Delta}-\frac{a}{2\Delta}\right)=\frac{\pi\Delta}{2}+\frac{3\pi}{8}(eV-2\Delta),
\]

using \(a=(eV-2\Delta)/2\). The differential conductance there is \(3\pi/8\approx1.18\) times \(1/R_n\).

For any voltage above threshold, write the numerator of (6) as \((b^2-a^2\sin^2\theta)-(b^2-v^2)\). With \(m=(a/b)^2\) and the complete elliptic integrals \(K(m)=\int_0^{\pi/2}(1-m\sin^2\theta)^{-1/2}d\theta\) and \(E(m)=\int_0^{\pi/2}(1-m\sin^2\theta)^{1/2}d\theta\), the integral is \(2bE(m)-2(b^2-v^2)K(m)/b\). Since \(2b=eV+2\Delta\) and \(b^2-v^2=\Delta(eV+\Delta)\),

\[
eR_nI=(eV+2\Delta)E(m)-\frac{4\Delta(eV+\Delta)}{eV+2\Delta}K(m),\qquad m=\left(\frac{eV-2\Delta}{eV+2\Delta}\right)^2. \tag{8}
\]

At large voltage, write \(N_s=1+\delta\), with \(\delta=-1\) inside the gap. Then \(\int_0^{X}\delta\,dE=\sqrt{X^2-\Delta^2}-X\approx-\Delta^2/2X\). Equation (5) becomes \(eV\), plus two such integrals with \(X=eV\), plus an integral of \(\delta(E)\delta(eV-E)\). In the last, one factor is of order \(\Delta^2/(eV)^2\) while the other has almost no net area, so it is smaller by about \(\Delta^2/(eV)^2\), up to a logarithm. Thus \(eR_nI\approx eV-\Delta^2/eV\), and the curve approaches the ohmic line from below.

## Second derivation: many-body states of a pair of levels

A superconductor is not a set of independently filled electron levels. In BCS mean-field theory the levels \(k\uparrow\) and \(-k\downarrow\), both at normal energy \(\xi\), are coupled by

\[
H=\xi(n_\uparrow+n_\downarrow)-\Delta\,(c_\uparrow^\dagger c_\downarrow^\dagger+c_\downarrow c_\uparrow).
\]

The singly occupied states \(|\uparrow\rangle\) and \(|\downarrow\rangle\) have energy \(\xi\). The empty state \(|0\rangle\) and the full state \(|2\rangle=c_\uparrow^\dagger c_\downarrow^\dagger|0\rangle\) mix through a matrix with diagonal \(0,2\xi\) and off-diagonal \(-\Delta\). Its eigenvalues are \(\xi\mp E\), where now \(E=\sqrt{\xi^2+\Delta^2}\), with states

\[
|G\rangle=u|0\rangle+v|2\rangle,\qquad |P\rangle=-v|0\rangle+u|2\rangle .
\]

Here \(u,v\) are amplitudes, and \(v\) is no longer \(eV/2\). The first row of the eigenvalue equation, \(-\Delta v=(\xi-E)u\), gives \(v/u=(E-\xi)/\Delta\). Squaring, with \(\Delta^2=(E-\xi)(E+\xi)\), gives \(v^2/u^2=(E-\xi)/(E+\xi)\). Normalization then yields

\[
u^2=\tfrac12\left(1+\frac{\xi}{E}\right),\qquad v^2=\tfrac12\left(1-\frac{\xi}{E}\right).
\]

### NIS rates

Let an \(\uparrow\) electron enter from the normal metal. The transitions \(G\to\uparrow\) and \(\downarrow\to P\) cost \(+E\) and have probability weight \(u^2\). The transitions \(P\to\uparrow\) and \(\downarrow\to G\) cost \(-E\) and have weight \(v^2\). Write \(F(\omega)=f(\omega-eV)\) for the occupation of the normal level at the required energy \(\omega\), and \(p\) for thermal populations. Forward minus backward at cost \(+E\) is

\[
u^2\{(p_G+p_\downarrow)F(E)-(p_\uparrow+p_P)[1-F(E)]\}=u^2\{F(E)-(p_\uparrow+p_P)\},
\]

because the four populations add to one. They are proportional to \(e^{E/kT},1,1,e^{-E/kT}\), so

\[
p_\uparrow+p_P=\frac{1+e^{-E/kT}}{(1+e^{E/kT})(1+e^{-E/kT})}=f(E).
\]

At cost \(-E\) the initial states are \(P\) and \(\downarrow\) and the final states are \(\uparrow\) and \(G\), so forward minus backward is \(v^2\{(p_P+p_\downarrow)F(-E)-(p_\uparrow+p_G)[1-F(-E)]\}=v^2\{F(-E)-(p_\uparrow+p_G)\}\), and \(p_\uparrow+p_G=1/(1+e^{-E/kT})=f(-E)\). Spin \(\downarrow\) contributes equally. With the prefactor again fixed by Ohm's law at \(\Delta=0\),

\[
eR_nI=\int_{-\infty}^{\infty}d\xi\,\{u^2[F(E)-f(E)]+v^2[F(-E)-f(-E)]\}.
\]

The levels \(\xi\) and \(-\xi\) have the same \(E\), and changing the sign of \(\xi\) exchanges \(u^2\) and \(v^2\). Each bracket therefore receives total weight \(u^2+v^2=1\) from the two levels:

\[
eR_nI=\int_0^\infty d\xi\,\{[F(E)-f(E)]+[F(-E)-f(-E)]\}.
\]

Replacing \(d\xi\) by \(N_s(E)\,dE\) gives (1) for NIS, and its derivative is (2). One electron in the superconductor can be added at either \(+E\) or \(-E\) with partial weight; the sum over two levels restores the count of whole electrons.

### The SIS jump as an area

At \(T=0\) both superconductors start in their ground states. Removing an electron from lead 1 has weight \(v_1^2\) and leaves an excitation of energy \(E_1\); adding it to lead 2 has weight \(u_2^2\) and creates one of energy \(E_2\). The voltage supplies \(eV\), so

\[
eR_nI=\iint d\xi_1d\xi_2\;v_1^2u_2^2\;\delta(E_1+E_2-eV).
\]

For \(\Delta=0\) this requires \(\xi_1<0\), \(\xi_2>0\) and gives \(eV\), as it must. The four points \((\pm\xi_1,\pm\xi_2)\) share the same energies, and their weights add to \((v_1^2+u_1^2)(u_2^2+v_2^2)=1\). The average weight is \(1/4\). If \(A(eV)\) is the area of the region \(E_1+E_2<eV\) in the \((\xi_1,\xi_2)\) plane, then

\[
eR_nI=\frac14\,\frac{dA}{d(eV)} .
\]

Near threshold \(E\approx\Delta+\xi^2/2\Delta\), and the region is the disc \(\xi_1^2+\xi_2^2<2\Delta(eV-2\Delta)\). Its area is \(2\pi\Delta(eV-2\Delta)\), whose derivative is \(2\pi\Delta\). One quarter of this is \(\pi\Delta/2\), in agreement with (7).

No divergent density of states appears here. The jump is the constant density of final states of two excitations, each with energy quadratic in its own coordinate near the minimum. For unequal gaps the disc becomes an ellipse with semi-axes \(\sqrt{2\Delta_1w}\) and \(\sqrt{2\Delta_2w}\), where \(w=eV-\Delta_1-\Delta_2\). Its area is \(2\pi\sqrt{\Delta_1\Delta_2}\,w\), so the jump is \(\pi\sqrt{\Delta_1\Delta_2}/(2eR_n)\) at \(eV=\Delta_1+\Delta_2\).

## A junction in numbers

Take \(\Delta=1\) meV, held fixed, and \(R_n=100\ \Omega\). The values of \(R_n\,dI/dV\) for NIS are:

| \(eV\) (meV) | \(T=0\) | 1 K | 2 K |
|---|---|---|---|
| 0.5 | 0 | 0.013 | 0.164 |
| 0.9 | 0 | 0.946 | 0.981 |
| 1.1 | 2.400 | 2.051 | 1.457 |
| 1.5 | 1.342 | 1.385 | 1.421 |
| 3.0 | 1.061 | 1.061 | 1.063 |

At 1 K, \(kT=0.0862\) meV and the window is 0.304 meV wide. At 0.9 meV, inside the gap, it already collects enough of the edge to give nearly the normal conductance. At 3 meV, equation (3) predicts a rise of \(1.645\times0.0862^2\times9/8^{5/2}\approx0.0006\), which matches the change from 1.0607 to 1.0613.

The peak lies at 1.109 meV at 1 K and at 1.244 meV at 2 K, with heights 2.05 and 1.55. It is not at \(\Delta\): with the window centred there, half of it lies over empty gap. Moving it upward brings every level above the edge closer to its centre, so the conductance is still rising at \(eV=\Delta\) when the lower branch is negligible. Reading the gap directly from the peak would overestimate it by 11% and 24% of \(\Delta\) in these two cases.

At zero bias and 1 K, \(\Delta/kT=11.605\). The leading form of (4) is \(7.79\times10^{-5}\), and the factor \(1+3\times0.0862/8=1.032\) raises it to \(8.04\times10^{-5}\), the value of the full integral to three digits. At 2 K the corrected estimate is 0.0194 and the integral 0.0193.

For SIS, the current unit \(\Delta/(eR_n)\) is 1 mV/100 Ω = 10 μA. The jump at 2 mV is therefore \(1.5708\times10=15.71\) μA, against an ohmic 20 μA. At 3 mV, \(m=(1/5)^2=0.04\), and (8) gives

\[
5(1.554969)-\frac{16}{5}(1.586868)=7.7748-5.0780=2.697,
\]

or 26.97 μA, against 30 μA. At 6 mV the current is 58.40 μA; the large-voltage form gives \(10(6-1/6)=58.33\) μA. With gaps of 0.6 and 1.4 meV the threshold is still 2 mV, but the jump falls to 14.40 μA, since the geometric mean of the gaps is smaller than their average.

The numerical output also compares (2) with the derivative of currents summed from the four-state transition rates. At \(kT=0.1\Delta\) and \(0.2\Delta\), with \(eV=0.3,\ 0.9,\ 1.1\) and \(2.0\) times \(\Delta\), the largest difference is \(7\times10^{-6}\) in units of \(1/R_n\).

## What each derivation assumes

Both use the golden rule, equilibrium leads, a constant matrix element and a sharp, single gap that does not depend on energy, as in weak-coupling BCS theory; in strong-coupling superconductors the density of states departs from \(N_s\), and the curves and the size of the jump change accordingly. The first adds a physical assumption: that an electron entering a superconductor occupies one level with full weight. It offers no reason for this, but it gives the current at any temperature from one formula and leads directly to the full curve (8).

The second starts from the BCS mean-field Hamiltonian and derives the missing reason. The weights \(u^2\) and \(v^2\) disappear because \(\xi\) and \(-\xi\) enter symmetrically. If the matrix element or the normal density of states differed appreciably between these levels, the weights would not add to one and the semiconductor model would need correction. This derivation was carried through for NIS at any temperature and for SIS at \(T=0\).

Neither covers a transparent barrier, where processes of higher order in \(t\), such as the transfer of two electrons at once, can carry current below the thresholds. Nor does either describe a gap that varies within a film: the current is then a sum over different thresholds, and the single jump is spread over a range of voltages.

## Values computed for the example and the checks

```
gap = 1.0 meV, Rn = 100 ohm
current unit gap/(e Rn) = 10.000 microampere
FWHM of smearing kernel = 3.5255 kT
T = 1 K: kT = 0.08617 meV, gap/kT = 11.605, FWHM = 0.3038 meV
  NIS peak: eV = 1.1088 meV, Rn dI/dV = 2.0525
  Rn G(0): integral 8.0369e-05, leading 7.7916e-05, corrected 8.0434e-05
T = 2 K: kT = 0.17235 meV, gap/kT = 5.802, FWHM = 0.6076 meV
  NIS peak: eV = 1.2440 meV, Rn dI/dV = 1.5536
  Rn G(0): integral 1.9282e-02, leading 1.8239e-02, corrected 1.9418e-02
NIS Rn dI/dV (dimensionless): eV in meV | T=0 | 1 K | 2 K
  0.5 | 0.0000 | 0.0132 | 0.1642
  0.9 | 0.0000 | 0.9462 | 0.9810
  1.1 | 2.4004 | 2.0506 | 1.4573
  1.5 | 1.3416 | 1.3850 | 1.4211
  2.0 | 1.1547 | 1.1600 | 1.1812
  3.0 | 1.0607 | 1.0613 | 1.0634
NIS: largest |rates - smeared DOS| = 6.7e-06 (1/Rn)
SIS jump, pi gap/(2 e Rn) = 15.7080 microampere
SIS jump, quadrature just above 2 gap = 15.7080 microampere
jump / ohmic current at the same voltage = 0.7854
Rn dI/dV just above jump = 1.1781, 3 pi/8 = 1.1781
V = 3 mV: m = 0.0400, E(m) = 1.554969, K(m) = 1.586868
SIS at T=0: V in mV | I in microampere | ohmic V/Rn in microampere
  2.2 | 18.0370 | 22.0000
  2.5 | 21.4461 | 25.0000
  3.0 | 26.9687 | 30.0000
  4.0 | 37.6597 | 40.0000
  6.0 | 58.3957 | 60.0000
SIS: largest |closed form - quadrature| = 1.1e-13 gap/(e Rn)
unequal gaps 0.6 and 1.4 meV: jump = 14.3966 microampere at 2.0 mV
```
